Powder X-ray intensities of NaCl and KCl

PROBLEM

NaCl and KCl both have the rock-salt structure. In a cubic cell of side a, the cations sit at

(0,0,0), (0,½,½), (½,0,½), (½,½,0)

in units of a, and the anions sit at the same positions shifted by (½,½,½). A powder of each salt is placed in an unpolarized X-ray beam of wavelength λ = 1.5 Å. Take the rough lattice constants a = 5.6 Å for NaCl and a = 6.3 Å for KCl.

The form factor f of an ion is its scattering amplitude in units of that of one electron. Free-ion restricted Hartree–Fock calculations give these values, in electrons. Three decimals are kept because differences will be taken.

NaCl, 111: f(Na⁺) = 8.968, f(Cl⁻) = 13.564
NaCl, 200: f(Na⁺) = 8.664, f(Cl⁻) = 12.694
KCl, 111: f(K⁺) = 15.661, f(Cl⁻) = 14.223
KCl, 200: f(K⁺) = 15.025, f(Cl⁻) = 13.411

(a) Which reflections hkl occur, and what are their structure factors and multiplicities?

(b) Derive the integrated intensity of a powder line, including its dependence on the Bragg angle θ.

(c) Find the intensity of the 111 line relative to the 200 line for each salt.

(d) An observer sees only lines stronger than 2 % of the strongest one. The scan covers the reflections with h² + k² + l² ≤ 32. Which cubic lattice, and which lattice constant, will this observer assign to KCl?

Assume single elastic scattering, many randomly oriented grains, no absorption and no thermal motion. Each electron is taken to scatter as a free one, so resonances of bound electrons are left out.


HINTS

1. Sum the four cation phases first. The common shift of the anions then supplies one extra factor.

2. Sort the reflections by the parity of h, k and l: all even, all odd, or mixed.

3. In (b), keep the detector direction fixed and let the grain rotate. A reciprocal lattice vector then sweeps over a sphere. Afterwards, change the variable from the length of the scattering vector to the angle 2θ.

4. For polarization, use the fact that a driven dipole radiates only through its component perpendicular to the outgoing ray.

5. In (d), compare the values of sin²θ of the visible lines. Look for gaps in the sequence as well as for lines.


SOLUTION

(a) Reflections, structure factors and multiplicities

Let k and k′ be the incoming and outgoing wave vectors, both of length 2π/λ, with the angle 2θ between them. The scattering vector q = k′ − k has length

q = 2(2π/λ) sinθ = 4π sinθ/λ.

For a sharp reflection, q equals a reciprocal lattice vector G = (2π/a)(h,k,l), as part (b) will show. With n = h² + k² + l², equating the lengths gives

4π sinθ/λ = 2π√n/a, so sinθ = λ√n/(2a).

The structure factor F is the scattering amplitude of one cubic cell. An ion at (x,y,z)a has the phase G·r = 2π(hx+ky+lz), hence

F = Σ_j f_j exp[2πi(hx_j + ky_j + lz_j)].

The four cation positions contribute f₊S, where

S = 1 + (−1)^(k+l) + (−1)^(h+l) + (−1)^(h+k).

If the three indices have the same parity, every exponent is even and S = 4. If the parities are mixed, exactly one pair of indices has equal parity. That pair gives +1 and the other two pairs give −1, so S = 1 + 1 − 1 − 1 = 0.

The shift (½,½,½) multiplies each anion phase by exp[iπ(h+k+l)] = (−1)^(h+k+l). This factor is +1 for all-even indices. For all-odd indices it is −1, since a sum of three odd numbers is odd. Therefore

F = 4(f₊ + f₋) for h, k, l all even,
F = 4(f₊ − f₋) for h, k, l all odd,
F = 0 for mixed parity.

In the even reflections the two kinds of ion scatter in phase; in the odd ones they oppose each other.

The multiplicity m is the number of vectors G that belong to one line. It is the number of distinct orderings of |h|, |k|, |l|, times a factor 2 for the sign of each nonzero index. For 111 there is one ordering and 2³ signs, so m = 8. For 200 there are three orderings and two signs, so m = 6.

Different families can share a value of n. Both 511 and 333 have n = 27 and thus the same angle. Both are all odd and have the same q, so |F| is the same and their multiplicities add: 24 + 8 = 32.

An even and an odd reflection cannot coincide. The square of an even number is divisible by 4, so n is a multiple of 4 for all-even indices. The square of an odd number leaves remainder 1 on division by 8, so n leaves remainder 3 for all-odd indices.

(b) The intensity of a powder line

Polarization. Put the incoming beam along z and the outgoing ray in the xz plane:

k̂′ = (sin2θ, 0, cos2θ), e = (cosψ, sinψ, 0).

Here e is the direction of the incoming electric field, along which the electrons are driven. The radiated intensity is proportional to the squared component of e perpendicular to k̂′:

1 − (k̂′·e)² = 1 − sin²2θ cos²ψ.

In an unpolarized beam all ψ are equally likely, and the mean of cos²ψ is ½. The polarization factor is

P = 1 − ½ sin²2θ = ½(1 + cos²2θ).

Lattice sum. A grain of N cubic cells at positions R has the amplitude F Σ_R exp(iq·R). Its differential cross section is

dσ/dΩ = r_e² P |F|² |Σ_R exp(iq·R)|²,

where r_e is the classical electron radius, which sets the scattering strength of one free electron. The squared sum runs over pairs of cells. In a large grain, nearly every cell has the same surroundings, so

|Σ_R exp(iq·R)|² ≈ N Σ_D exp(iq·D),

with D running over all separations between cells. Shifting every D by one lattice vector T merely relabels the terms, yet it multiplies the sum by exp(iq·T). The sum must therefore vanish unless exp(iq·T) = 1 for every T, which means q = G.

The weight of each peak follows from integrating over one cell of the reciprocal lattice, whose volume is (2π)³/v with v = a³. Terms with D ≠ 0 integrate to zero, and the term D = 0 gives (2π)³/v. Hence

|Σ_R exp(iq·R)|² → N [(2π)³/v] Σ_G δ³(q − G).

Random orientation. With the detector fixed, rotating the grain spreads each point G evenly over a sphere of radius G. The average of δ³(q − G) is

δ(q − G)/(4πG²),

where q and G now denote lengths. The denominator is the area of the sphere, and it makes the integral over all q-space equal to 1, as before. The m members of a line contribute equally.

Scan over the line. Let a detector of fixed small solid angle be scanned through the line. From q = (4π/λ) sinθ,

dq/d(2θ) = ½ dq/dθ = 2π cosθ/λ,

and therefore

∫ δ(q − G) d(2θ) = λ/(2π cosθ).

Collecting the factors, the integrated intensity per unit solid angle and unit incident flux is

I = r_e² P m|F|² · N(2π)³/v · 1/(4πG²) · λ/(2π cosθ).

Now insert G² = 16π² sin²θ/λ². The numerical factors combine to

8π³/(4π · 16π² · 2π) = 8π³/(128π⁴) = 1/(16π),

and the powers of λ to λ²·λ = λ³. The result is

I = N r_e² λ³ m|F|² P/(16π v sin²θ cosθ).

The factor 1/(sin²θ cosθ) is the Lorentz factor for this way of measuring. The part 1/sin²θ comes from the growing sphere over which the reflections are spread. The part 1/cosθ comes from the conversion of q into angle. Within one pattern N, v and λ are fixed, and relative intensities follow from

I ∝ m|F|² L, L = (1 + cos²2θ)/(2 sin²θ cosθ).

Crystal size broadens a line, but for large grains it leaves this area unchanged to leading order. The formula fails for grains with a preferred orientation and for perfect grains so large that the wave is scattered repeatedly. Absorption lowers the absolute intensity, and it is strong here: in KCl the attenuation length 1/μ at this wavelength is roughly 40 µm. For a thick flat sample in symmetric reflection, a layer at depth z contributes exp(−2μz/sinθ) dz/sinθ, and the integral over z is 1/(2μ) at every angle, so the relative intensities are unchanged. In other geometries, such as an absorbing cylinder, the loss depends on θ and the relative intensities change. Near θ = 0 or θ = 90° the factor L diverges through 1/sin²θ or 1/cosθ. The formula does not apply there: it treats the line as sharp, while these factors then change appreciably across the width of a real line.

The numerical check tests the formula against a direct sum over pairs of atoms, averaged over orientation. The largest relative deviation among six lines is about 1 × 10⁻⁴.

(c) The 111 and 200 lines

For the 111 line of NaCl,

sin²θ = λ²n/(4a²) = 2.25 × 3/125.44 = 0.05381,
cosθ = √(1 − 0.05381) = 0.9727,
cos2θ = 1 − 2 sin²θ = 0.8924,
L = (1 + 0.7963)/(2 × 0.05381 × 0.9727) = 17.16.

The other three lines are treated in the same way. For 200 in NaCl, L = 12.54. For KCl, L = 22.08 for 111 and 16.22 for 200.

The structure factors of NaCl are

F(111) = 4(8.968 − 13.564) = −18.38,
F(200) = 4(8.664 + 12.694) = 85.43.

The minus sign says that the anions outweigh the cations; it disappears in |F|². Thus

m|F|²L = 8 × 18.38² × 17.16 = 4.64 × 10⁴ for 111,
m|F|²L = 6 × 85.43² × 12.54 = 5.49 × 10⁵ for 200,
I(111)/I(200) = 0.084.

For KCl,

F(111) = 4(15.661 − 14.223) = 5.752,
F(200) = 4(15.025 + 13.411) = 113.74,
m|F|²L = 8 × 5.752² × 22.08 = 5.84 × 10³ for 111,
m|F|²L = 6 × 113.74² × 16.22 = 1.259 × 10⁶ for 200,
I(111)/I(200) = 0.0046.

The 111 line thus has 8.4 % of the 200 intensity in NaCl and 0.46 % in KCl, a reduction by a factor of about 18. To find its origin, split the ratio into geometry and structure factors. The geometric part, m(111)L(111)/[m(200)L(200)], is 1.82 in both salts. The part |F(111)/F(200)|² is 0.0463 in NaCl and 0.00256 in KCl, and these two numbers differ by the factor 18. The weakness of the KCl line therefore comes from the near cancellation in f₊ − f₋.

The cancellation has a simple cause, and a limit. For a spherical ion with electron density ρ(r), averaging exp(iq·r) over directions gives sin(qr)/(qr), so

f(q) = ∫ 4πr²ρ(r) [sin(qr)/(qr)] dr.

Since sin(x)/x = 1 − x²/6 + …, the expansion for small q is

f(q) = N_e − q²⟨r²⟩/6 + …,

where N_e is the number of electrons and ⟨r²⟩ = ∫ 4πr⁴ρ dr is summed over all of them. Both K⁺ and Cl⁻ have 18 electrons, so their form factors agree at q = 0. Na⁺ has only 10, and no such agreement with Cl⁻ occurs.

At finite q the sizes matter. The calculation gives ⟨r²⟩ = 19.5 bohr² for K⁺ and 38.4 bohr² for Cl⁻. With equal electron numbers, the two ions differ only in nuclear charge, 19 against 17, and the stronger attraction makes K⁺ the more compact. Near q = 0 its form factor therefore falls more slowly:

f(K⁺) − f(Cl⁻) = q²(38.4 − 19.5)/6 + … > 0 for small q.

The expansion establishes the sign near q = 0. It is too crude for the size at the 111 line, where q = 2π√3/(6.3 Å) = 1.73 Å⁻¹, or 0.914 bohr⁻¹. The leading term would give 2.6 electrons, while the full integral gives 1.44.

Because the faint line depends on this small difference, its intensity is much less certain than that of the 200 line, which depends on a sum of about 28 electrons. A change of 0.1 electron in the difference is 7 % of it, and changes the line's intensity by about 14 %. Hartree–Fock omits electron correlation, and a free Cl⁻ ion lacks the influence of its neighbours in the crystal. A hybrid density functional (PBE0) for the free ions moves the KCl 111 line from 0.46 % to 0.47 %. A crude model of the crystal field, a sphere of opposite unit charge and radius 1.8 Å around each ion, lowers the difference from 1.44 to 1.37 electrons and the line to 0.42 %. The value is best read as 0.4 to 0.5 %. Thermal motion would also reduce the two form factors by different amounts if the ions vibrate differently.

(d) What the observer concludes

The same calculation for all lines up to n = 32 gives these intensities, in percent of the strongest line:

hkl | m | NaCl | KCl
111 | 8 | 8.4 | 0.46
200 | 6 | 100 | 100
220 | 12 | 65.1 | 67.1
311 | 24 | 1.9 | 0.42
222 | 8 | 21.0 | 21.9
400 | 6 | 9.2 | 9.7
331 | 24 | 1.0 | 0.11
420 | 24 | 24.4 | 25.7
422 | 24 | 17.9 | 18.6
511+333 | 32 | 1.1 | 0.05
440 | 12 | 6.3 | 5.9

The multiplicity leaves a clear mark. In KCl, 420 is 2.65 times as strong as 400, although it lies at a larger angle. The factor 24/6 = 4 outweighs the reductions by 0.87 in |F|² and by 0.76 in L.

With a threshold of 2 %, every odd line of KCl in this range is lost and every even line is kept. The visible lines have n = 4, 8, 12, 16, 20, 24, 32. Since sin²θ is proportional to n, the observer finds

sin²θ ratios 1 : 2 : 3 : 4 : 5 : 6 : 8.

These are the values of n′ = h′² + k′² + l′² for a simple cubic lattice, on which all integer triples are allowed. The missing 7 belongs to the pattern, because 7 is not a sum of three squares. Only 0, 1 and 4 are available as squares. Two 4s already exceed 7, one 4 leaves 3 to be made from two squares that are 0 or 1, and without a 4 the sum is at most 3.

Taking the first line as n′ = 1, the observer computes

sin²θ = 2.25 × 4/158.76 = 0.05669, sinθ = 0.2381,
a′ = λ/(2 sinθ) = 1.5 Å/0.4762 = 3.15 Å = 5.95 bohr.

The assigned lattice is simple cubic with a′ = a/2, half the true constant.

The agreement follows from the structure factors. Every all-even reflection can be written as (h,k,l) = 2(h′,k′,l′), where h′, k′, l′ are arbitrary integers. Then n = 4n′ and

sinθ = λ√(4n′)/(2a) = λ√n′/[2(a/2)],

which is the Bragg condition for a lattice constant a/2.

The relative intensities agree as well. Let f̄ = (f₊ + f₋)/2 be the mean form factor. An even reflection has F = 4 × 2f̄ = 8f̄. For a sample of given volume V, N = V/v, so the intensity is proportional to |F|²/v². The small cell has v′ = v/8 and one scatterer f̄, and

|F|²/v² = 64f̄²/(64v′²) = f̄²/v′².

The multiplicities and angles are the same too. Within this model, the even lines of KCl are therefore identical to the pattern of a simple cubic crystal with one average ion per cell of side a/2.

In real space, the cations and anions together occupy all points of a simple cubic grid of spacing a/2. The odd reflections carry the information that neighbouring points are different. If f₊ and f₋ were equal at every q, that information would be absent from the pattern, and a/2 would be the true repeat distance of the scattering power.

For KCl the equality is approximate, and so is the conclusion. An observer able to detect lines of 0.4 % would find 111 and 311 and recover the full lattice constant.

For NaCl, within this model, the same 2 % threshold leaves one odd line among those up to n = 32, namely 111, since 311 at 1.9 % falls just below it. The margin is thin: the resonance corrections left out here can lift 311 slightly above 2 %. One is enough: sin²θ for 111 and 200 stands in the ratio 3 : 4. On a simple cubic lattice of constant a/2, the 111 line would need n′ = 3/4, which is not an integer.


VARIATION 1: Na⁺ IN A CELL OF THE SIZE OF KCl

Suppose that K⁺ is replaced by Na⁺ while a stays at 6.3 Å. Does the 111 line remain hidden?

The angles, multiplicities and factors L are those of KCl, so

I(111)/I(200) = [8 × 22.08/(6 × 16.22)] |F(111)/F(200)|² = 1.815 |F(111)/F(200)|².

With the form factors of Na⁺ and Cl⁻ evaluated at these angles, the program finds a ratio of 9.3 %. This corresponds to |F(111)/F(200)|² = 0.093/1.815 = 0.051, about twenty times the KCl value of 0.00256.

The line becomes visible although the cell has not changed. The larger lattice constant of KCl is thus not what hides its odd lines; the nearly equal form factors of its ions are.


VARIATION 2: COULD THE OBSERVER CHOOSE A BODY-CENTRED LATTICE?

Consider identical atoms at (0,0,0) and (½,½,½) in a cubic cell. Can the visible lines of KCl be explained in this way?

The structure factor is

F = f[1 + (−1)^(h+k+l)],

which equals 2f for even h+k+l and vanishes otherwise. A square has the same parity as its root, so n is even whenever h+k+l is even. The allowed values are n = 2, 4, 6, 8, 10, 12, 14, 16, with the ratios

1 : 2 : 3 : 4 : 5 : 6 : 7 : 8.

The first six lines would fit. The seventh has n = 14 = 9 + 4 + 1 and is the reflection 321, which is allowed. It could not be overlooked while the eighth line, 400, is seen. It has six orderings and eight signs, so m = 48, against m = 6 for 400. With the first line placed at the KCl angle, L decreases from the sixth line to the eighth, and a form factor that falls with q also favours the seventh. The seventh line would therefore be more than eight times as strong as the eighth.

KCl shows the eighth line, at 5.9 %, and nothing at the seventh position. This excludes the body-centred lattice. A pattern that ended at the sixth line would leave the two lattices indistinguishable by line positions alone.

Table of computed values

```
wavelength 1.5 A; a(NaCl) 5.6 A; a(KCl) 6.3 A
Na+: 10 electrons, summed <r^2> = 6.41 bohr^2
K+: 18 electrons, summed <r^2> = 19.54 bohr^2
Cl-: 18 electrons, summed <r^2> = 38.42 bohr^2
largest change of f between bases: 0.0029 electrons
NaCl: hkl, n, m, 2theta/deg, f(cation), f(Cl-), |F| (electrons), LP, m|F|^2 LP, I/percent
111       3   8   26.83   8.968  13.564  18.382  17.159    46385.2    8.45
200       4   6   31.07   8.664  12.694  85.431  12.539   549117.3  100.00
220       8  12   44.52   7.605  10.507  72.450   5.679   357718.2   65.14
311      11  24   52.74   6.949   9.583  10.535   3.865    10294.6    1.87
222      12   8   55.28   6.752   9.349  64.405   3.473   115239.4   20.99
400      16   6   64.78   6.054   8.641  58.781   2.438    50537.4    9.20
331      19  24   71.43   5.610   8.265  10.618   1.990     5385.5    0.98
420      20  24   73.59   5.475   8.158  54.535   1.879   134148.2   24.43
422      24  24   82.01   4.991   7.797  51.151   1.569    98513.1   17.94
511+333  27  32   88.20   4.678   7.573  11.582   1.439     6177.8    1.13
440      32  12   98.51   4.233   7.257  45.957   1.364    34566.4    6.29
KCl: hkl, n, m, 2theta/deg, f(cation), f(Cl-), |F| (electrons), LP, m|F|^2 LP, I/percent
111       3   8   23.80  15.661  14.223   5.752  22.080     5843.9    0.46
200       4   6   27.55  15.025  13.411 113.743  16.220  1259051.5  100.00
220       8  12   39.35  13.003  11.241  96.976   7.484   844554.5   67.08
311      11  24   46.51  11.894  10.257   6.548   5.144     5293.0    0.42
222      12   8   48.71  11.582  10.002  86.336   4.632   276237.3   21.94
400      16   6   56.87  10.555   9.213  79.072   3.256   122162.4    9.70
331      19  24   62.52   9.962   8.790   4.691   2.635     1391.6    0.11
420      20  24   64.34   9.791   8.670  73.844   2.475   323879.4   25.72
422      24  24   71.35   9.210   8.269  69.915   1.995   234001.2   18.59
511+333  27  32   76.43   8.860   8.028   3.331   1.755      622.8    0.05
440      32  12   84.67   8.395   7.697  64.369   1.504    74792.2    5.94
I(111)/I(200) NaCl: 8.45 percent
I(111)/I(200) KCl: 0.464 percent
same, KCl, smaller basis: 0.463 percent
same, Na+ in KCl-sized cell: 9.29 percent
visibility threshold: 2.0 percent of strongest line
KCl strongest odd line: 0.464 percent
KCl weakest even line: 5.94 percent
KCl visible sin^2(theta) ratios: 1.000 2.000 3.000 4.000 5.000 6.000 8.000
bcc sin^2(theta) ratios: 1 2 3 4 5 6 7 8
apparent simple cubic constant of KCl: 3.150 A = 5.953 bohr
Debye sum against intensity formula, largest error: 9.9e-05
Debye sum, equal scatterers, I(111)/I(200): 1.4e-10
```
